**Depletion width and peak field of a reverse-biased metal/p-GaN junction**

For total band bending V, net acceptor density N, permittivity eps and elementary charge q, the depletion approximation gives the width W = sqrt(2 eps V/(q N)) and the peak field E = 2V/W. With V = 7 V, N = 1e19 cm^-3 and a relative permittivity of 9, the output shows W = 26.39 nm and E = 5.305 MV/cm. The program asserts that both values agree with a separate calculation that integrates the depletion charge numerically and finds the width by root search. It also solves the nonlinear Poisson equation with holes and partly ionized acceptors at 300 K and 423 K. It asserts that the resulting peak field lies within 2 percent of the depletion value and within 0.01 percent of the formula with the edge correction. Further assertions cover the negligible electron density at the metal, the depth at which a hole can reach the ionization threshold, bounds on the tunnelling exponent, and the image-force lowering. The estimates of tunnelling and ionization use rough GaN parameters and do not predict breakdown or total leakage.

## Check in Python

```python
# Result under test: a reverse-biased metal/p-GaN junction with total band
# bending V, net acceptor density N and permittivity eps has, in the depletion
# approximation, width W = sqrt(2 eps V/(q N)) and peak field E = 2 V/W.
# x = 0 is the metal; psi is the potential relative to the neutral p-GaN.
# The nonlinear Poisson equation with holes and acceptor occupation tests it.
# Rough GaN parameters are used only to size the neglected effects.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

q, kB, h, hbar, m0 = sc.e, sc.k, sc.h, sc.hbar, sc.m_e
V = 7.0                      # total band bending, V
N = 1e19 * 1e6               # net acceptors, m^-3
eps_r = 9.0
eps = eps_r * sc.epsilon_0
nm, MVcm = 1e-9, 1e8         # m, V/m
gap, barrier, level = 3.4, 2.0, 0.17   # eV, rough GaN values
degeneracy, mass_h, mass_e = 4.0, 1.5, 0.2
critical = 3.3 * MVcm        # rough critical field
threshold = 1.5 * gap        # rough ionization threshold, eV


def depletion(bending, doping, permittivity):
    width = np.sqrt(2 * permittivity * bending / (q * doping))
    return width, 2 * bending / width


W, E = depletion(V, N, eps)


# Independent width: integrate the box charge twice and match the bending.
def field_from_charge(x, width):
    return quad(lambda s: q * N / eps, x, width)[0]


def bending_from_charge(width_nm):
    width = width_nm * nm
    return quad(lambda x: field_from_charge(x, width), 0, width)[0]


W_root = brentq(lambda w: bending_from_charge(w) - V, 5, 100) * nm
E_root = field_from_charge(0, W_root)
assert abs(W_root / W - 1) < 1e-8
assert abs(E_root / E - 1) < 1e-8
assert abs(W / nm - 26) < 0.5 and abs(E / MVcm - 5.3) < 0.05


def band_density(mass, T):
    return 2 * (2 * np.pi * mass * m0 * kB * T / h**2)**1.5


def bulk(T):
    """Thermal voltage, neutral hole density, r = p0/p1, voltage correction."""
    vt = kB * T / q
    p1 = band_density(mass_h, T) / degeneracy * np.exp(-level / vt)
    p0 = 0.5 * p1 * (np.sqrt(1 + 4 * N / p1) - 1)
    r = p0 / p1
    return vt, p0, r, vt * (np.log(1 + r) + p0 / N)


def solve_poisson(T, length=80 * nm, points=2001):
    """Surface field and place where net charge is half of q N."""
    vt, p0, r, _ = bulk(T)
    x = np.linspace(0, length, points)
    dx = x[1] - x[0]
    psi = V * np.maximum(1 - x / W, 0)**2
    psi[-1] = 0.0
    for _ in range(600):
        b = np.exp(-psi / vt)
        net = N / (1 + r * b) - p0 * b
        slope = N * r * b / (vt * (1 + r * b)**2) + p0 * b / vt
        residual = (psi[:-2] - 2 * psi[1:-1] + psi[2:]
                    - dx**2 * q / eps * net[1:-1])
        bands = np.ones((3, points - 2))
        bands[1] = -2 - dx**2 * q / eps * slope[1:-1]
        step = solve_banded((1, 1), bands, -residual)
        size = np.max(np.abs(step))
        psi[1:-1] += step * min(1.0, 0.05 / max(size, 1e-30))
        if size < 1e-8:
            break
    assert size < 1e-8
    b = np.exp(-psi / vt)
    net = N / (1 + r * b) - p0 * b
    surface = (psi[0] - psi[1]) / dx + 0.5 * dx * q * net[0] / eps
    half = np.interp(0.5 * N, net[::-1], x[::-1])
    return surface, half


thermal = {}
for T in (300.0, 423.0):
    vt, p0, r, dV = bulk(T)
    surface, half = solve_poisson(T)
    corrected = np.sqrt(2 * q * N * (V - dV) / eps)
    assert abs(surface / corrected - 1) < 1e-4
    assert abs(surface / E - 1) < 0.02
    thermal[T] = (p0, dV, surface, half)

# Applied reverse bias and the surface electron density.
vt300, p300 = kB * 300 / q, thermal[300.0][0]
fermi_gap = vt300 * np.log(band_density(mass_h, 300) / p300)
built_in = barrier - fermi_gap
electrons = band_density(mass_e, 300) * np.exp(-(gap - barrier) / vt300)
assert electrons < 1e-6 * N

# Distance over which a hole from the metal gains a given energy in eV.
def distance_for_drop(drop):
    return W * (1 - np.sqrt(1 - drop / V))


x_ion = distance_for_drop(threshold)
E_ion = E * (1 - x_ion / W)
gained = quad(lambda s: E * (1 - s * nm / W) * nm, 0, x_ion / nm)[0]
assert abs(gained / threshold - 1) < 1e-8
x_over = W * (1 - critical / E)


# Tunnelling exponent through the hole barrier with the true field profile.
def uniform_exponent(mass, field):
    return (4 * np.sqrt(2 * mass * m0) * (q * barrier)**1.5
            / (3 * hbar * q * field))


x_tunnel = distance_for_drop(barrier)
exponents = {}
for mass in (1.0, 0.2):
    def decay(s):
        x = s * nm
        left = barrier - E * x * (1 - x / (2 * W))
        return 2 * np.sqrt(2 * mass * m0 * q * max(left, 0.0)) / hbar * nm
    B = quad(decay, 0, x_tunnel / nm)[0]
    E_end = E * (1 - x_tunnel / W)
    assert uniform_exponent(mass, E) < B < uniform_exponent(mass, E_end)
    exponents[mass] = B

# Image-force lowering: formula against direct search for the barrier top.
lowering = np.sqrt(q * E / (4 * np.pi * eps))
search = minimize_scalar(
    lambda s: E * s * nm + q / (16 * np.pi * eps * s * nm),
    bounds=(0.02, 3), method="bounded", options={"xatol": 1e-9})
assert abs(search.fun / lowering - 1) < 1e-6

W_eps, E_eps = depletion(V, N, 10.4 * sc.epsilon_0)
W_half, E_half = depletion(V, N / 2, eps)
spacing = N**(-1 / 3)

print(f"Band bending: {V:.1f} V")
print(f"Net acceptor density: {N/1e6:.1e} cm^-3 = {N:.1e} m^-3")
print(f"Relative permittivity: {eps_r:.1f}")
print(f"Elementary charge: {q:.4e} C")
print(f"Vacuum permittivity: {sc.epsilon_0:.4e} F/m")
print(f"Permittivity: {eps:.4e} F/m")
print(f"Numerator 2 eps V: {2*eps*V:.4e} C/m")
print(f"Charge density q N: {q*N:.4e} C/m^3")
print(f"Width squared: {W**2:.4e} m^2")
print(f"Depletion width: {W:.4e} m = {W/nm:.2f} nm")
print(f"Peak field: {E:.4e} V/m = {E/MVcm:.3f} MV/cm")
print(f"Mean field: {V/W/MVcm:.3f} MV/cm")
print(f"Width from charge quadrature: {W_root/nm:.2f} nm")
print(f"Field from charge quadrature: {E_root/MVcm:.3f} MV/cm")
print(f"Rough gap, hole barrier, acceptor level: "
      f"{gap:.2f}, {barrier:.2f}, {level:.2f} eV")
print(f"Rough hole and electron DOS masses: {mass_h:.1f}, {mass_e:.1f} m0")
print(f"Acceptor degeneracy: {degeneracy:.0f}")
for T, (p0, dV, surface, half) in thermal.items():
    print(f"{T:.0f} K neutral hole density: {p0/1e6:.2e} cm^-3")
    print(f"{T:.0f} K edge voltage correction: {dV:.4f} V")
    print(f"{T:.0f} K Poisson peak field: {surface/MVcm:.3f} MV/cm")
    print(f"{T:.0f} K field change: {100*(surface/E-1):.2f} percent")
    print(f"{T:.0f} K half-charge position: {half/nm:.2f} nm")
print(f"300 K bulk Fermi level above valence edge: {fermi_gap:.3f} eV")
print(f"300 K zero-bias band bending: {built_in:.2f} V")
print(f"300 K reverse bias across junction: {V-built_in:.2f} V")
print(f"300 K surface electron density: {electrons/1e6:.1e} cm^-3")
print(f"Permittivity 10.4: width {W_eps/nm:.2f} nm, "
      f"field {E_eps/MVcm:.3f} MV/cm")
print(f"Half doping: width {W_half/nm:.2f} nm, "
      f"field {E_half/MVcm:.3f} MV/cm")
print(f"Mean acceptor spacing: {spacing/nm:.2f} nm")
print(f"Rough critical field: {critical/MVcm:.1f} MV/cm")
print(f"Peak over critical field: {E/critical:.2f}")
print(f"Depth with field above critical: {x_over/nm:.1f} nm")
print(f"Rough ionization threshold: {threshold:.1f} eV")
print(f"Depth where hole can reach threshold: {x_ion/nm:.1f} nm")
print(f"Field at that depth: {E_ion/MVcm:.2f} MV/cm")
print(f"Hole tunnelling distance: {x_tunnel/nm:.2f} nm")
for mass, B in exponents.items():
    print(f"Hole mass {mass:.1f} m0: exponent {B:.1f}, "
          f"transmission {np.exp(-B):.1e}")
print(f"Image-force barrier lowering: {lowering:.2f} eV")
print("verified")
```

Printed output:

```
Band bending: 7.0 V
Net acceptor density: 1.0e+19 cm^-3 = 1.0e+25 m^-3
Relative permittivity: 9.0
Elementary charge: 1.6022e-19 C
Vacuum permittivity: 8.8542e-12 F/m
Permittivity: 7.9688e-11 F/m
Numerator 2 eps V: 1.1156e-09 C/m
Charge density q N: 1.6022e+06 C/m^3
Width squared: 6.9632e-16 m^2
Depletion width: 2.6388e-08 m = 26.39 nm
Peak field: 5.3055e+08 V/m = 5.305 MV/cm
Mean field: 2.653 MV/cm
Width from charge quadrature: 26.39 nm
Field from charge quadrature: 5.305 MV/cm
Rough gap, hole barrier, acceptor level: 3.40, 2.00, 0.17 eV
Rough hole and electron DOS masses: 1.5, 0.2 m0
Acceptor degeneracy: 4
300 K neutral hole density: 3.93e+17 cm^-3
300 K edge voltage correction: 0.0847 V
300 K Poisson peak field: 5.273 MV/cm
300 K field change: -0.61 percent
300 K half-charge position: 25.48 nm
423 K neutral hole density: 1.26e+18 cm^-3
423 K edge voltage correction: 0.0801 V
423 K Poisson peak field: 5.275 MV/cm
423 K field change: -0.57 percent
423 K half-charge position: 25.55 nm
300 K bulk Fermi level above valence edge: 0.123 eV
300 K zero-bias band bending: 1.88 V
300 K reverse bias across junction: 5.12 V
300 K surface electron density: 6.8e-06 cm^-3
Permittivity 10.4: width 28.37 nm, field 4.935 MV/cm
Half doping: width 37.32 nm, field 3.752 MV/cm
Mean acceptor spacing: 4.64 nm
Rough critical field: 3.3 MV/cm
Peak over critical field: 1.61
Depth with field above critical: 10.0 nm
Rough ionization threshold: 5.1 eV
Depth where hole can reach threshold: 12.6 nm
Field at that depth: 2.76 MV/cm
Hole tunnelling distance: 4.09 nm
Hole mass 1.0 m0: exponent 38.8, transmission 1.4e-17
Hole mass 0.2 m0: exponent 17.4, transmission 2.9e-08
Image-force barrier lowering: 0.29 eV
verified
```
